**Tunnelling crossover temperature for an imaginary barrier frequency of 1000 cm⁻¹**

The program tests T_c = ħω/(2πk_B), where iω is the harmonic frequency at the barrier top and ω = 2πcν̃; for ν̃ = 1000 cm⁻¹ it prints 228.99 K. It integrates the Schrödinger equation through a parabolic barrier and asserts that the slope of ln P, with P the transmission, gives the same temperature to within 0.1 %. Quadrature checks the action W of the parabola and of the barrier V0/cosh²(x/a), and numerical minimisation of E/(k_BT) + W/ħ for the latter barrier checks the favoured energy in the exponential estimate, which is V0(T/T_c)² below T_c, a result specific to this barrier shape, and V0 above it. A Numerov solution for the second barrier is compared with its closed transmission formula and then used for the thermal flux. For V0 = 0.5 eV the output shows that 75.7 % of the flux at 300 K still passes below the barrier top, so T_c does not mark a sudden end of tunnelling. For a deuteron in place of a proton in the same potential, the crossover falls to 162.0 K.

## Program and output

```python
# Result under test: a barrier top with imaginary frequency i*omega has the
# tunnelling crossover temperature Tc = hbar*omega/(2*pi*kB), about 229 K
# for omega/(2*pi*c) = 1000 cm^-1.
# Symbols: V0 barrier height, E energy from the reactant level, P transmission,
# W tunnelling action (P ~ exp(-W/hbar)), a length in V = V0*sech(x/a)^2.
# Scaled units inside the functions: hbar = mass = omega = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar

wavenumber = 1000.0                      # cm^-1, chosen
height_eV = 0.5                          # eV, chosen
omega = 2 * np.pi * sc.c * wavenumber * 100
quantum_J = sc.hbar * omega
quantum_eV = quantum_J / sc.e
Tc = quantum_J / (2 * np.pi * sc.k)
V0 = height_eV / quantum_eV              # scaled height
a = np.sqrt(2 * V0)                      # scaled barrier length


def parabola_transmission(depth, edge=15.0):
    """Integrate the wave equation through V = -y^2/2 at energy -depth."""
    k = np.sqrt(edge**2 - 2 * depth)
    drift = edge / (2 * k**2)            # k'/(2k) at the right edge
    start = np.array([1.0 + 0j, 1j * k - drift])
    sol = solve_ivp(lambda y, s: np.array([s[1], -(y*y - 2*depth) * s[0]]),
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    incident = 0.5 * (psi + (dpsi - drift * psi) / (1j * k))
    return 1 / abs(incident)**2


# Crossover temperature from the numerical slope of ln P, no action formula
P_upper = parabola_transmission(1.5)
P_lower = parabola_transmission(2.5)
slope = np.log(P_upper / P_lower)
Tc_wave = quantum_J / (sc.k * slope)
assert abs(Tc_wave / Tc - 1) < 1e-3
assert abs(Tc - 229) < 0.5

# Action of the parabola by quadrature
for depth in (0.3, 1.0, 2.5):
    r = np.sqrt(2 * depth)
    W = 2 * quad(lambda y: np.sqrt(max(r*r - y*y, 0)), -r, r)[0]
    assert abs(W - 2 * np.pi * depth) < 1e-6


def sech_action(E):
    """Action of the sech^2 barrier by quadrature; x = turn*sin(angle)."""
    turn = a * np.arccosh(np.sqrt(V0 / E))

    def integrand(angle):
        gap = V0 / np.cosh(turn * np.sin(angle) / a)**2 - E
        return np.sqrt(max(2 * gap, 0)) * turn * np.cos(angle)
    return 4 * quad(integrand, 0, np.pi / 2)[0]


for fraction in (0.1, 0.4, 0.8):
    formula = 4 * np.pi * V0 * (1 - np.sqrt(fraction))
    assert abs(sech_action(fraction * V0) - formula) < 1e-5


def least_exponent(T):
    beta = 2 * np.pi * Tc / T            # hbar*omega/(kB*T)
    res = minimize_scalar(lambda E: beta * E + sech_action(E),
                          bounds=(1e-3 * V0, V0 * (1 - 1e-9)),
                          method="bounded", options={"xatol": 1e-6})
    return res.x, res.fun


scale = height_eV * sc.e / (sc.k * Tc)   # V0/(kB*Tc)
for t in (0.3, 0.5, 0.8):
    E_min, exponent = least_exponent(t * Tc)
    assert abs(E_min / V0 - t**2) < 1e-3
    assert abs(exponent - scale * (2 - t)) < 1e-3
for T in (300.0, 2 * Tc):
    E_min, exponent = least_exponent(T)
    assert abs(E_min / V0 - 1) < 1e-3
    assert abs(exponent - scale * Tc / T) < 1e-3
E_half, exponent_half = least_exponent(Tc / 2)

# Transmission of the sech^2 barrier on an energy grid (Numerov, right to left)
E = V0 * np.arange(1, 701) / 200
k = np.sqrt(2 * E)
h = 0.01
steps = int(20 * a / h)
x = 10 * a - h * np.arange(steps + 1)
potential = V0 / np.cosh(x / a)**2
older, newer = np.exp(1j * k * x[0]), np.exp(1j * k * x[1])
c = h * h / 12
for n in range(1, steps):
    q0 = 2 * (E - potential[n - 1])
    q1 = 2 * (E - potential[n])
    q2 = 2 * (E - potential[n + 1])
    following = (2 * (1 - 5*c*q1) * newer - (1 + c*q0) * older) / (1 + c*q2)
    older, newer = newer, following
xo, xn = x[-2], x[-1]
incident = ((older * np.exp(1j*k*xo) - newer * np.exp(1j*k*xn))
            / (np.exp(2j*k*xo) - np.exp(2j*k*xn)))
P = 1 / abs(incident)**2
sinh2 = np.sinh(np.pi * k * a)**2
cosh2 = np.cosh(0.5 * np.pi * np.sqrt(8 * V0 * a**2 - 1))**2
assert np.max(abs(P / (sinh2 / (sinh2 + cosh2)) - 1)) < 1e-3


def thermal_picture(T):
    """Peak energy, log peak weight, share below top, quantum/classical flux."""
    beta = 2 * np.pi * Tc / T
    log_weight = np.log(P) - beta * E
    i = int(np.argmax(log_weight))
    left, mid, right = log_weight[i - 1:i + 2]
    shift = 0.5 * (left - right) / (left - 2 * mid + right)
    peak = E[i] + shift * (E[1] - E[0])
    weight = P * np.exp(-beta * (E - V0))
    total = trapezoid(weight, E)
    below = trapezoid(weight[:200], E[:200])
    return peak, mid, below / total, beta * total


temperatures = [Tc / 2, Tc, 300.0, 2 * Tc, 1000.0]
pictures = [thermal_picture(T) for T in temperatures]
assert abs(pictures[0][0] / (V0 / 4) - 1) < 0.02
# The prefactor left out by the exponential estimate is of order one
assert abs(pictures[0][1] + exponent_half) < 0.2
assert abs(pictures[3][0] - V0) < 0.1
shares = [p[2] for p in pictures]
assert all(s > t for s, t in zip(shares, shares[1:]))

# Physical barrier length for a proton, then the same barrier for a deuteron
height_J = height_eV * sc.e
length = np.sqrt(2 * height_J / sc.m_p) / omega
d = 1e-3 * length
curvature = 2 * height_J * (1 / np.cosh(d / length)**2 - 1) / d**2
m_d = sc.physical_constants["deuteron mass"][0]
nu_p = np.sqrt(-curvature / sc.m_p) / (2 * np.pi * sc.c * 100)
nu_d = np.sqrt(-curvature / m_d) / (2 * np.pi * sc.c * 100)
assert abs(nu_p / wavenumber - 1) < 1e-5
Tc_d = Tc * nu_d / wavenumber
assert abs(Tc_d / Tc - np.sqrt(sc.m_p / m_d)) < 1e-5

print(f"Barrier wavenumber: {wavenumber:.0f} cm^-1")
print(f"Angular frequency omega: {omega:.4e} rad/s")
print(f"Quantum hbar*omega: {quantum_eV:.5f} eV")
print(f"hbar*omega/kB (2 pi omitted): {quantum_J / sc.k:.2f} K")
print(f"Crossover temperature Tc: {Tc:.2f} K")
print(f"Thermal energy kB*Tc: {sc.k * Tc / sc.e:.5f} eV")
print(f"Tc from numerical wave slope: {Tc_wave:.2f} K")
print(f"Slope of ln P per hbar*omega: {slope:.4f} (2 pi = {2*np.pi:.4f})")
print(f"Parabola P at depth 1.5 hbar*omega: {P_upper:.4e}")
print(f"Exponential estimate there: {np.exp(-3 * np.pi):.4e}")
print(f"Model barrier height V0: {height_eV:.2f} eV")
print(f"Height ratio V0/(hbar*omega): {V0:.3f}")
print(f"Barrier length a for a proton: {length * 1e12:.2f} pm")
print(f"V0/(kB*Tc): {scale:.3f}")
print(f"Half crossover temperature: {Tc / 2:.2f} K")
print(f"Best energy at Tc/2, exponent estimate: {E_half*quantum_eV:.4f} eV")
print(f"Tunnelling exponent at Tc/2: {exponent_half:.2f}")
print(f"Over-barrier exponent at Tc/2: {2 * scale:.2f}")
print(f"Rate gain at Tc/2, exponents only: {np.exp(2*scale-exponent_half):.2e}")
print("Wave-mechanical results for the sech^2 barrier:")
for T, (peak, _, share, ratio) in zip(temperatures, pictures):
    print(f"T = {T:.2f} K: peak energy {peak * quantum_eV:.4f} eV, "
          f"share below top {100 * share:.1f} %, "
          f"quantum/classical flux {ratio:.4g}")
print(f"Deuteron barrier wavenumber: {nu_d:.1f} cm^-1")
print(f"Deuteron crossover temperature: {Tc_d:.1f} K")
print("every check passed")
```

Output:

```
Barrier wavenumber: 1000 cm^-1
Angular frequency omega: 1.8837e+14 rad/s
Quantum hbar*omega: 0.12398 eV
hbar*omega/kB (2 pi omitted): 1438.78 K
Crossover temperature Tc: 228.99 K
Thermal energy kB*Tc: 0.01973 eV
Tc from numerical wave slope: 228.99 K
Slope of ln P per hbar*omega: 6.2831 (2 pi = 6.2832)
Parabola P at depth 1.5 hbar*omega: 8.0694e-05
Exponential estimate there: 8.0700e-05
Model barrier height V0: 0.50 eV
Height ratio V0/(hbar*omega): 4.033
Barrier length a for a proton: 51.96 pm
V0/(kB*Tc): 25.339
Half crossover temperature: 114.49 K
Best energy at Tc/2, exponent estimate: 0.1250 eV
Tunnelling exponent at Tc/2: 38.01
Over-barrier exponent at Tc/2: 50.68
Rate gain at Tc/2, exponents only: 3.18e+05
Wave-mechanical results for the sech^2 barrier:
T = 114.49 K: peak energy 0.1250 eV, share below top 100.0 %, quantum/classical flux 4.421e+06
T = 228.99 K: peak energy 0.4444 eV, share below top 91.8 %, quantum/classical flux 8.663
T = 300.00 K: peak energy 0.4771 eV, share below top 75.7 %, quantum/classical flux 3.06
T = 457.98 K: peak energy 0.4982 eV, share below top 49.4 %, quantum/classical flux 1.574
T = 1000.00 K: peak energy 0.5217 eV, share below top 20.2 %, quantum/classical flux 1.105
Deuteron barrier wavenumber: 707.3 cm^-1
Deuteron crossover temperature: 162.0 K
every check passed
```
